# Choosing a Phonon Cutoff: What the One-Phonon Holstein Polaron Can Show

An electron injected into the conduction band of a wide-gap oxide displaces the ions around it. If the displacement follows the electron, the two move together as a polaron, heavier than the bare electron. If it holds the electron in place, the charge is self-trapped. One way to calculate this competition is to represent the displacement by phonons. If the states are listed by phonon number, a finite list must limit that number. The limit is a setting, the phonon cutoff. It affects the energy and mass of the polaron, and also the energy above which a state counts as part of a continuum.

The lowest cutoff that retains any coupling, one phonon in total, can be solved at every momentum on an infinite chain. Its solution shows what a cutoff does and how to choose a larger one.

## The model and what the cutoff removes

The Holstein chain has one electron, hopping $t>0$, and a phonon of energy $\Omega>0$ on each site:

$$H=-t\sum_j(c_{j+1}^\dagger c_j+c_j^\dagger c_{j+1})+\Omega\sum_j b_j^\dagger b_j+g\sum_j c_j^\dagger c_j(b_j^\dagger+b_j).$$

The zero-point energy is dropped and $\hbar=1$. Replacing $b_j$ by $-b_j$ reverses the sign of $g$, so we take $g>0$. Momenta are in units of $1/a$, with $a$ the site spacing. The bare band is $\varepsilon_K=-2t\cos K$.

On a ring of $N$ sites, Fourier transformation turns the coupling into

$$\frac{g}{\sqrt N}\sum_{k,q}c_{k+q}^\dagger c_k(b_q+b_{-q}^\dagger).$$

Total momentum $K$ is conserved. With at most one phonon, a state is

$$|\Psi\rangle=\phi\,c_K^\dagger|0\rangle+\sum_q\psi_q\,c_{K-q}^\dagger b_q^\dagger|0\rangle .$$

The cutoff deletes the terms that would create a second phonon. Projecting $H|\Psi\rangle=E|\Psi\rangle$ on the two kinds of state gives

$$(E-\varepsilon_K)\phi=\frac{g}{\sqrt N}\sum_q\psi_q,\qquad (E-\Omega-\varepsilon_{K-q})\psi_q=\frac{g}{\sqrt N}\phi .$$

The electron that accompanies the phonon is bare, because dressing it would take a second phonon. The one-phonon continuum of this truncated model is therefore $\Omega+\varepsilon_p$, from $\Omega-2t$ to $\Omega+2t$.

Below this continuum the bracket in the second equation never vanishes. If $\phi$ were zero, every $\psi_q$ would be zero too, so $\phi\neq0$. Solving for $\psi_q$, inserting it in the first equation and writing $p=K-q$ gives

$$E=\varepsilon_K+\frac{g^2}{N}\sum_p\frac{1}{E-\Omega-\varepsilon_p}.$$

The sum runs over all $p$ and does not depend on $K$.

## The sum and the phonon cloud

Let $A=\Omega-E>2t$. For $N\to\infty$ we need the $n=0$ member of

$$G_n=\int_{-\pi}^{\pi}\frac{dp}{2\pi}\,\frac{e^{ipn}}{A-2t\cos p}.$$

Multiplying the integrand by $A-2t\cos p$ shows that

$$A G_n-t(G_{n+1}+G_{n-1})=\delta_{n0}.$$

The integrand is smooth, so $G_n$ decays at large $|n|$. Try $G_n=G_0e^{-\kappa|n|}$ with $\kappa>0$. For $n\neq0$ the equation requires $A=2t\cosh\kappa$. For $n=0$ it requires

$$G_0(2t\cosh\kappa-2te^{-\kappa})=2t\sinh\kappa\,G_0=1.$$

No other decaying solution exists: the difference of two would solve the equation without a source, whose solutions $e^{\pm\kappa n}$ each grow in one direction. Hence $G_0=1/\sqrt{A^2-4t^2}$, and the eigenvalue equation is

$$E=\varepsilon_K-\frac{g^2}{\sqrt{(\Omega-E)^2-4t^2}} .$$

The same calculation gives the shape of the cloud. Since $\psi_q\propto1/(E-\Omega-\varepsilon_p)$, the amplitude for finding the electron $n$ sites from the phonon is proportional to $e^{-\kappa|n|}$. Its decay length is $a/\kappa$.

## Why a discrete state exists at every momentum

Measure the energy downward from the continuum edge, $E=\Omega-2t-\delta$ with $\delta>0$. Then $A=2t+\delta$ and

$$R\equiv\sqrt{A^2-4t^2}=\sqrt{\delta(\delta+4t)}.$$

On the other side of the equation, $E-\varepsilon_K=D-\delta$, where

$$D=\Omega-2t(1-\cos K)=\Omega-4t\sin^2(K/2)$$

is the distance of the bare electron below the edge, negative if it lies above. The condition $D-\delta=-g^2/R$ becomes

$$h(\delta)=\delta-D-\frac{g^2}{R}=0.$$

Because $dR/d\delta=(\delta+2t)/R$,

$$h'(\delta)=1+\frac{g^2(\delta+2t)}{R^3}>0 .$$

As $\delta\to0$, $R\to0$ and $h\to-\infty$. As $\delta\to\infty$, $h\to+\infty$. A continuous increasing function between these limits has one zero. For any $g>0$ and any $K$ there is thus exactly one discrete state below the edge $\Omega-2t$.

The proof rests on the divergence of $1/R$ at the edge, which comes from the high density of states at the bottom of a one-dimensional band. Finding a level below $\Omega-2t$ on a finite ring would not be enough: on any finite ring the term with $p=0$ diverges at that energy and pushes one level below it. The gap must survive as $N\to\infty$.

## Computing the depth

Solving for $\delta$ rather than $E$ avoids finding a small depth as the difference of two nearly equal energies. Squaring the condition would give a quartic with extra roots. Newton's method on $h$ is simpler, and a suitable start makes it safe.

For an upper bound take $U=\max(D,0)+g$. There $U-D\geq g$, while $R(U)>U\geq g$ makes $g^2/R$ smaller than $g$. Hence $h(U)>0$ and the root lies below $U$. At the root, $\delta-D=g^2/R>0$. Squaring and rearranging,

$$\delta=\frac{g^4}{(\delta-D)^2(\delta+4t)}>\frac{g^4}{(U-D)^2(U+4t)},$$

because $\delta<U$ enlarges both factors of the denominator. Since also $\delta>D$, a positive lower bound is

$$L=\max\left[D,\ \frac{g^4}{(U-D)^2(U+4t)}\right].$$

Differentiating once more gives

$$h''=-g^2\,\frac{2(\delta+2t)^2+4t^2}{R^5}<0,$$

so the curve lies below each of its tangents. Start at $\delta_0=L$ and iterate

$$\delta_{k+1}=\delta_k-\frac{h(\delta_k)}{h'(\delta_k)}.$$

To the left of the root $h<0$ and $h'>0$, so the step goes right. At the new point the tangent is zero and the curve is not above it, so $h(\delta_{k+1})\leq0$ and the root has not been passed. The iterates rise, are bounded by the root, and can converge only to a zero of $h$. No step control is needed.

## Weight, velocity and mass

Normalization fixes the zero-phonon weight $Z=|\phi|^2$:

$$\frac1Z=1+\frac{g^2}{N}\sum_p\frac{1}{(E-\Omega-\varepsilon_p)^2}.$$

The last term is the derivative of $g^2G_0$ with respect to $E$, or minus its derivative with respect to $\delta$. With $G_0=1/R$ it equals $g^2(\delta+2t)/R^3$, so

$$Z=\frac{1}{h'(\delta)},\qquad \langle n_{\rm ph}\rangle=1-Z .$$

Differentiating $h=0$ with respect to $K$ gives $h'\,d\delta/dK=dD/dK=-2t\sin K$. Since $dE/dK=-d\delta/dK$, the velocity is $2tZ\sin K$ in units of $a$. At $K=0$ the curvature is $2tZ$ instead of $2t$, so the mass grows by the factor $1/Z$. This simple relation holds here because the self-energy does not depend on $K$.

## Three limits

**Weak coupling, bare electron below the edge.** For $D>0$ and small $g$, $\delta\approx D+g^2/\sqrt{D(D+4t)}$. The state is a slightly lowered electron.

**Weak coupling, bare electron above the edge.** If $\Omega<4t$, the bare band meets the edge at $\sin^2(K/2)=\Omega/4t$. Beyond this momentum $D<0$. For $\delta\ll|D|$ and $\delta\ll4t$, the condition reduces to $|D|\approx g^2/\sqrt{4t\delta}$, so

$$\delta\approx\frac{g^4}{4tD^2},\qquad Z\approx\frac{(4t\delta)^{3/2}}{2tg^2}=\frac{2\delta}{|D|}.$$

The state is now almost entirely a phonon with a loosely attached electron.

**No hopping.** For $t=0$ the condition is $\delta(\delta-\Omega)=g^2$, and the truncated energy is $E=\tfrac12(\Omega-\sqrt{\Omega^2+4g^2})$. Without a cutoff, completing the square gives

$$\Omega b^\dagger b+g(b^\dagger+b)=\Omega\left(b^\dagger+\frac g\Omega\right)\left(b+\frac g\Omega\right)-\frac{g^2}{\Omega}.$$

The energy is $-g^2/\Omega$, and the ground state is a coherent state with $(g/\Omega)^2$ phonons on average. For $g\gg\Omega$ the truncated energy is close to $-g+\Omega/2$, so it falls only linearly with $g$ instead of quadratically. A one-phonon cutoff therefore cannot describe strong self-trapping.

## A worked example

Take $t=0.40$ eV, $\Omega=0.10$ eV, $g=0.15$ eV and $a=0.30$ nm. The bare mass $\hbar^2/(2ta^2)$ is 1.06 electron masses, and the truncated edge is $0.10-0.80=-0.70$ eV.

At $K=0$, $D=0.10$ eV and this is also the lower bound $L$. There $R=\sqrt{0.10\times1.70}=0.4123$ eV and $g^2/R=0.05457$ eV, so $h=-0.05457$ eV. The slope is $1+0.0225\times0.90/0.4123^3=1.289$. The first step is $0.05457/1.289=0.0423$ eV, and the iterates run 100.0, 142.3, 144.8 meV. The depth is 144.8 meV. As the bare electron was already 100 meV below the edge, the coupling lowers it by 44.8 meV.

At $K=\pi$, $D=0.10-1.60=-1.50$ eV. The shallow-state formula gives $0.15^4/(1.60\times1.50^2)$ eV $=0.141$ meV, in agreement with the Newton result at this precision. Across the zone:

| $K/\pi$ | $E$ (eV) | $\delta$ (meV) | $Z$ | $a/\kappa$ (nm) |
|---|---|---|---|---|
| 0 | −0.845 | 145 | 0.857 | 0.51 |
| 0.10 | −0.812 | 112 | 0.804 | 0.57 |
| 0.161 | −0.767 | 67 | 0.658 | 0.74 |
| 0.25 | −0.714 | 14 | 0.159 | 1.6 |
| 0.50 | −0.701 | 0.64 | 0.0018 | 7.5 |
| 1 | −0.700 | 0.14 | 0.00019 | 16 |

The third row is where the bare band meets the edge. Beyond it the energy flattens, the electron weight disappears and the cloud spreads over many sites. A discrete state exists throughout, but its character changes completely.

## What happens when the cutoff is raised

Raising the cutoff enlarges the variational space, so the lowest energy at a given $K$ cannot rise. The following values come from sparse-matrix diagonalization with the phonons confined to nine sites on either side of the electron. The mass comes from the energy difference between $K=0$ and $K=0.02$.

| Total phonons | $E(0)$ (eV) | Mass ratio |
|---|---|---|
| 1 | −0.8448 | 1.17 |
| 2 | −0.8545 | 1.31 |
| 3 | −0.8567 | 1.36 |
| 4 | −0.8571 | 1.37 |

With three phonons, widening the window to thirteen sites on either side lowers the energy by 0.002 meV, so the window matters little for this energy. The one-phonon result misses 22% of the lowering found with four phonons. The mass suffers more: its increase is 17% with one phonon and 37% with four. The one-phonon state contains 0.14 phonons on average, yet this small number does not certify the cutoff that produced it.

If hopping were absent at the same $g$ and $\Omega$, the mean phonon number would be $1.5^2=2.25$. The one-phonon energy would be −0.108 eV against the full −0.225 eV. A cutoff adequate for a mobile electron may thus fail for a localized one, and comparing the two at a low cutoff favours the mobile state.

## The continuum moves with the cutoff

Without a cutoff, a polaron at momentum zero can coexist with a distant phonon that carries momentum $K$. As the phonon has no dispersion, the pair has energy $E_{\rm full}(0)+\Omega$ for every $K$, and the full continuum starts no higher than this.

In the truncated model the distant phonon uses up the whole allowance and the electron stays bare, which puts the edge at $-2t+\Omega$. But $\delta>D=\Omega$ at $K=0$, so even the one-phonon polaron lies below $-2t$, and the full energy is no higher. The truncated edge is therefore too high.

The argument extends to a total cutoff of $M$ phonons. A distant phonon leaves $M-1$ for dressing the electron, so a continuum is present from $E_{M-1}(0)+\Omega$ upward. Adding $\Omega$ to the energy computed with $M$ phonons instead gives a better estimate of the full threshold, but it is not the edge of the calculation that was run.

In the example, the four-phonon energy places the full threshold at or below $-0.857+0.100=-0.757$ eV. The one-phonon state lies above this value for $K>0.174\pi$, by 57 meV at the zone edge. There its separation from the truncated continuum is no evidence for a discrete state of the full model. Nor does it exclude one, since a truncated energy is only an upper bound. The truncated bandwidth, 145 meV, shows the same fault: in the full model the lowest energy can rise above $E_{\rm full}(0)$ by at most $\Omega$, here 100 meV.

## Ring size and dimension

On a ring, the momentum sum equals the infinite-chain result plus its periodic images:

$$\frac1N\sum_p\frac{1}{A-2t\cos p}=\sum_m G_{mN}\approx G_0(1+2e^{-\kappa N})\quad(\kappa N\gg1).$$

To bring the correction to $G_0$ down to 1% at fixed $E$ requires $\kappa N\approx5.3$. This means about 9 sites at $K=0$ but about 280 at $K=\pi$. A ring that suits the zone centre can be far too small for the shallow state.

In three dimensions, replace $1/R$ by the average $G(\delta)$ of $1/(\delta+w_p)$, where $w_p$ is the bare energy above the band minimum, and measure $D$ from the new edge. Near the minimum $w_p\propto p^2$, and the volume element $p^2dp$ keeps $G(0)$ finite. A discrete state below the edge then requires $D+g^2G(0)>0$. This holds wherever the bare electron lies below the edge, but may fail elsewhere.

The zone corner of an isotropic cubic lattice with the same $t$, $\Omega$ and $g$ shows the failure. There $D=\Omega-12t=-4.7$ eV. Solving the finite-sum equation with 1728 and then 13,824 sites gives gaps of $2.8\times10^{-3}$ and $3.5\times10^{-4}$ meV. The gap falls as $1/N$, as expected when the $p=0$ term alone supplies it: $g^2/(N\delta)\approx|D|$. The chain at $K=\pi$ keeps its gap of 0.141 meV for both site numbers.

Even slight hopping between chains matters. Let $t_\perp$ act in both transverse directions, with total momentum $(\pi,0,0)$, so that $D$ stays at −1.50 eV. Integrating $1/R$ over transverse momentum and solving $g^2G(0)=1.50$ eV numerically gives $t_\perp=0.058$ meV. Above this value the discrete state of the one-phonon model is gone. The value belongs to this cutoff: on the chain, allowing two phonons already changes the zone-edge depth below the corresponding edge from 0.14 to about 0.5 meV.

## Reading the numbers for a real oxide

The spacing, hopping and phonon energy are round values at the rough scale of an electron moving along the $c$ axis of rutile TiO₂. The coupling is chosen, not a property of TiO₂. The real oxide has long-range coupling to polar vibrations, several phonon branches and hopping in three dimensions, so 45 meV is not a prediction of its polaron energy. Dimension alone can change it greatly: isotropic three-dimensional hopping, with $t$, $\Omega$ and $g$ held fixed, reduces the one-phonon lowering from 45 to 12 meV. The model is also at zero temperature. At 300 K the thermal energy is 26 meV and each mode holds 0.02 phonons on average; at 450 K the values are 39 meV and 0.08. A field of 1 MV/cm, which may be close to breakdown in an oxide of high permittivity, changes the potential by 30 meV per site, whereas 88 V/cm already gives a drop equal to the zone-edge depth over that state's 16 nm cloud. The zone-edge state has no direct device meaning here.

## Guidance for the setting

- Find out whether the cutoff limits the total number of phonons or the number per site. The results above concern the total.
- Use one phonon only for a first estimate near the zone centre at weak coupling; in the example, with $g^2/(2t\Omega)=0.28$, it already misses 22% of the lowering at $K=0$. Do not use it to decide whether an electron self-traps.
- Raise the cutoff until the quantity you need settles. In the example the energy settles before the mass. For small hopping, allow well beyond $(g/\Omega)^2$ phonons.
- Judge whether a state is discrete against the continuum of the same truncated calculation, then compare it with the best available estimate of $E_{\rm full}(0)+\Omega$. A state between the two thresholds needs a higher cutoff before it is interpreted. The estimate is itself an upper bound, so a state just below it needs the same care: with one phonon only, the estimate is $-0.745$ eV, and the states between $K=0.174\pi$ and $0.190\pi$ lie below it but above the four-phonon value.
- Choose the ring or window from the cloud length at the momentum of interest, found again at each cutoff because it can change, and include the real dimensionality before giving meaning to a shallow state.
